# Streaming Motion and the Half-Threshold Drift Velocity in a Cold Semiconductor, part 1

(Sections cited here and not found follow in the second part.)

## I. The ideal cycle and the rate behind it

In a GaN-like channel with a field of 0.02 MV/cm, an electron starting from rest gains 0.092 eV, one optical-phonon energy, after 46 nm. Its velocity is then $4.02\times10^7$ cm/s. If it gives all this energy to a phonon at once and starts again, its mean velocity is $2.01\times10^7$ cm/s, half the velocity at threshold. Doubling the field doubles the acceleration but leaves this mean unchanged. Both the factor one half and the missing field dependence need an explanation, and so do the conditions under which they hold.

### Assumptions and conventions

The algebra uses atomic units, in which $\hbar$, the electron mass and the elementary charge equal one. The vector $\mathbf p$ is the crystal momentum measured from the band minimum, and energy is measured from the same point. The force has constant magnitude $F$ and points along $+z$. For an electron this is opposite to the electric field, so a positive velocity below means drift along the force.

The ideal model assumes the following.

- **A1.** The band is parabolic and isotropic, $E=p^2/2m$.
- **A2.** Optical phonons have one energy $E_0$, and the lattice is so cold that none are present to be absorbed.
- **A3.** No collision occurs while $E<E_0$.
- **A4.** An electron that reaches $E_0$ emits one phonon immediately.
- **A5.** The electron gas is dilute, so final states are empty and electrons do not scatter one another.

The return to rest is not a further assumption. An electron that emits at energy $E_0$ keeps energy $E_0-E_0=0$, and by A1 the state of zero energy is $\mathbf p=0$. The phonon carries away the whole momentum.

Define

$$p_0=\sqrt{2mE_0},\qquad v_0=\frac{p_0}{m}=\sqrt{\frac{2E_0}{m}},\qquad T_0=\frac{p_0}{F}. \tag{1}$$

These are the threshold momentum, the threshold velocity and the duration of a flight from rest to threshold.

### The theorem

**Theorem 1.** Under A1 to A5 the long-time mean velocity along the force is

$$\bar v=\frac{v_0}{2}, \tag{2}$$

whatever the value of $F>0$.

**Proof.** During a flight $dp/dt=F$. Starting from rest, $p=Ft$, and $v=Ft/m$. The threshold $p=p_0$ is reached at $t=T_0$. The distance covered is

$$L=\int_0^{T_0}\frac{Ft}{m}\,dt=\frac{FT_0^2}{2m}=\frac{p_0^2}{2mF}=\frac{E_0}{F}. \tag{3}$$

The third form follows from $T_0=p_0/F$, and the last from $p_0^2=2mE_0$. Each cycle is the same, so after $N$ cycles the displacement is $NL$ and the time is $NT_0$. An unfinished cycle adds at most $L$ and $T_0$, which do not matter as $N$ grows. Therefore

$$\bar v=\frac{L}{T_0}=\frac{E_0}{F}\,\frac{F}{p_0}=\frac{E_0}{p_0}=\frac{p_0}{2m}=\frac{v_0}{2}. \tag{4}$$

An electron that starts elsewhere below threshold, even with transverse momentum, is driven to the surface $|\mathbf p|=p_0$ and lands at $\mathbf p=0$ after its first emission. Its starting state affects one flight and drops out of the long-time mean. $\square$

The force cancels because a larger $F$ shortens the flight and the distance by the same factor. The velocity rises linearly in time from zero to $v_0$, so its time average is halfway between them.

The kind of average matters. Averaged over position, the same flight gives another number. From $E=Fz$ one has $v=v_0\sqrt{z/L}$, and

$$\frac1L\int_0^L v_0\sqrt{\frac zL}\,dz=\frac23v_0. \tag{5}$$

This is larger because equal intervals of distance give less weight to the slow start. A steady current measures the time average: a uniform gas of density $n$ carries a particle current $n\bar v$, where each electron counts according to the time it spends at each velocity.

### The stationary distribution

**Lemma 2.** In the ideal steady state the momenta along the force are uniformly distributed between 0 and $p_0$, and the mean energy is $E_0/3$.

**Proof.** Let $f(p)$ be the normalized distribution along the force, and let $J$ be the number of emissions per electron and unit time. Emission removes electrons at $p_0$ and returns them at zero. The steady balance is

$$F\frac{df}{dp}=J\,[\delta(p)-\delta(p-p_0)]. \tag{6}$$

There are no electrons at negative $p$. Integration across $p=0$ gives $Ff=J$ inside the interval, and integration across $p_0$ returns $f$ to zero. Normalization requires $(J/F)p_0=1$, so

$$f(p)=\frac1{p_0}\quad(0<p<p_0),\qquad J=\frac F{p_0}=\frac1{T_0}. \tag{7}$$

The mean velocity is again

$$\int_0^{p_0}\frac pm\frac{dp}{p_0}=\frac{p_0}{2m}=\frac{v_0}{2},$$

and the mean energy is

$$\int_0^{p_0}\frac{p^2}{2m}\frac{dp}{p_0}=\frac{p_0^2}{6m}=\frac{E_0}{3}. \qquad\square \tag{8}$$

For the example this is 0.031 eV. It is energy of directed motion and does not define a temperature: the ideal distribution is a needle in momentum space, without transverse width.

If all electrons started together, their common velocity would be a sawtooth of period $T_0$. The uniform distribution describes a gas whose electrons are at different stages of the cycle. The time average is the same in both cases.

### Energy balance

The next result survives several failures of the ideal model.

**Lemma 3.** Suppose that a steady state with finite mean energy exists, that the emission of phonons of energy $E_0$ is the sole process exchanging energy with the lattice, and that the mean time between emissions of one electron is $\bar T$. Then

$$\bar v=\frac{E_0}{F\bar T}. \tag{9}$$

**Proof.** In a long time $t$ the force does work $FZ$, where $Z$ is the displacement along it. The $N$ emissions remove $NE_0$. Hence

$$E(t)-E(0)=FZ-NE_0.$$

Average over electrons and divide by $t$. The left side tends to zero because the mean energy stays finite. On the right, $Z/t\to\bar v$ and $N/t\to1/\bar T$, which gives (9). $\square$

Elastic collisions do not change this identity, since they exchange no energy. They change $\bar v$ by changing $\bar T$. In the ideal cycle $\bar T=T_0$, and (9) reduces to (4).

### Other band shapes

**Proposition 4.** Replace A1 by a band $E(\mathbf p)$ with a single minimum at $\mathbf p=0$, with energy rising along the ray parallel to the force until it reaches $E_0$ at momentum $p_{\rm th}$. The mean velocity along the force is $E_0/p_{\rm th}$.

**Proof.** The velocity is $\nabla_{\mathbf p}E$ and $d\mathbf p/dt$ equals the force. Thus $dE/dt=Fv_z$. Integration over the flight gives $E_0=FL$, while the flight lasts $p_{\rm th}/F$. The quotient of distance and time is $E_0/p_{\rm th}$. $\square$

For an ellipsoidal band, $E=\frac12\mathbf p\cdot\mathsf M^{-1}\mathbf p$, the velocity is $\mathsf M^{-1}\mathbf p$. Since $\mathbf p$ grows linearly in time from zero, each component of the mean velocity is half its value at threshold. This includes components perpendicular to the force, which occur when the force is not along a principal axis.

The factor changes if the band is not parabolic. Take $E(1+aE)=p^2/2m$ with $a>0$. Differentiation with respect to $p$ gives $(1+2aE)v=p/m$. At threshold,

$$p_{\rm th}^2=2mE_0(1+aE_0),\qquad v_{\rm th}=\frac{p_{\rm th}}{m(1+2aE_0)}.$$

Therefore

$$\frac{\bar v}{v_{\rm th}}=\frac{E_0}{p_{\rm th}}\frac{m(1+2aE_0)}{p_{\rm th}}=\frac{1+2aE_0}{2(1+aE_0)}. \tag{10}$$

This exceeds one half, because the velocity rises quickly at first and then more slowly. The mean velocity itself is lower than in the parabolic band, by the factor $(1+aE_0)^{-1/2}$, since more momentum is needed to reach $E_0$.

### The emission rate

A4 can be judged once the emission rate is known. In a polar crystal the dominant coupling is to the electric field of longitudinal optical phonons. Write the coupling of an electron at $\mathbf r$ to the mode $\mathbf q$ as $M_q b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ plus its conjugate, where $b_{\mathbf q}$ removes a phonon.

The strength follows from the force between two charges at rest. With $\rho=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$, the mode energy is $E_0b^\dagger b+M_q\rho b+M_q^*\rho^*b^\dagger$. Completing the square lowers the energy by $|M_q|^2|\rho|^2/E_0$. As $|\rho|^2=2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$, the part depending on separation is

$$-\frac{2|M_q|^2}{E_0}\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2).$$

It must supply the lattice part of the screening, which changes the Coulomb interaction from $4\pi/(\varepsilon_\infty q^2V)$ to $4\pi/(\varepsilon_sq^2V)$ per mode. Here $V$ is the volume, and $\varepsilon_\infty$ and $\varepsilon_s$ are the permittivities without and with the lattice response. Equating the two gives

$$|M_q|^2=\frac{2\pi\kappa E_0}{Vq^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}. \tag{11}$$

**Lemma 5.** To lowest order in the coupling, with no phonons present, an electron of momentum $p\ge p_0$ emits at the rate

$$W(p)=2\alpha E_0\,\frac{p_0}{p}\,\operatorname{arcosh}\frac p{p_0},\qquad \alpha=\kappa\sqrt{\frac m{2E_0}}. \tag{12}$$

**Proof.** The final momentum $p'$ obeys $p'^2=p^2-p_0^2$. Let $c$ be the cosine of the angle between the two momenta, so that $q^2=p^2+p'^2-2pp'c$. The golden rule sums $2\pi|M_q|^2\delta(E'-E+E_0)$ over $V\,d^3p'/(2\pi)^3$. With $d^3p'=2\pi mp'\,dE'\,dc$,

$$W=\kappa E_0mp'\int_{-1}^{1}\frac{dc}{p^2+p'^2-2pp'c} =\frac{\kappa E_0m}{p}\ln\frac{p+p'}{p-p'}. \tag{13}$$

All factors of $2\pi$ have cancelled. Multiplying numerator and denominator in the logarithm by $p+p'$ turns its argument into $(p+p')^2/p_0^2$. The logarithm is then $2\operatorname{arcosh}(p/p_0)$. Finally $\kappa m=\alpha p_0$, which gives (12). $\square$

The rate is zero at threshold and rises continuously from there, up to a maximum near $p=1.8p_0$. Immediate emission is therefore a limit, reached when little extra momentum is gained before the rate has acted.

The same calculation sizes A2. With $N$ phonons per mode, absorption has $p'^2=p^2+p_0^2$. The logarithm becomes $2\operatorname{arsinh}(p/p_0)$, and

$$W_{\rm abs}=2\alpha E_0N\,\frac{p_0}{p}\operatorname{arsinh}\frac p{p_0}\le2\alpha E_0N, \tag{14}$$

because $\operatorname{arsinh}y\le y$ for $y\ge0$. At most $2\alpha E_0T_0N$ absorptions are thus expected in a time $T_0$. For the example this bound is $2.8\times10^{-5}$ at 77 K and 0.85 at 300 K. Cooling to 77 K makes thermal absorption negligible; at room temperature A2 cannot be relied on.

## II. Corrections, a GaN-like channel and the limits of the law

The symbols carried over are the threshold momentum $p_0=\sqrt{2mE_0}$, the threshold velocity $v_0=p_0/m$, the flight time $T_0=p_0/F$, the polar coupling $\alpha$ and the mean time $\bar T$ between emissions. The ideal mean velocity is $v_0/2$. If phonon emission is the sole energy loss, $\bar v=E_0/(F\bar T)$. The emission rate is $W=2\alpha E_0(p_0/p)\operatorname{arcosh}(p/p_0)$. The band is again parabolic unless stated otherwise.

### Overshoot above threshold

Let $s=(|\mathbf p|-p_0)/p_0$ be the relative overshoot at emission, and $x$ its mean.

**Lemma 6.** For $\alpha E_0T_0\gg1$, to leading order,

$$x=\Gamma\!\left(\tfrac53\right)c_0^{-2/3},\qquad c_0=\frac{4\sqrt2}{3}\,\alpha E_0T_0. \tag{15}$$

**Proof.** For small $u$, $\cosh u\simeq1+u^2/2$, so $\operatorname{arcosh}(1+s)\simeq\sqrt{2s}$ and $W\simeq2\alpha E_0\sqrt{2s}$. The electron arrives almost parallel to the force, hence $ds=dt/T_0$ to leading order. The probability of reaching $s$ without emission is

$$S(s)=\exp\left[-2\sqrt2\,\alpha E_0T_0\int_0^s\sqrt{s'}\,ds'\right]=e^{-c_0s^{3/2}}, \tag{16}$$

since the integral is $\frac23s^{3/2}$. The mean of a positive variable is the integral of its survival probability. With $y=c_0s^{3/2}$, $ds=\frac23c_0^{-2/3}y^{-1/3}dy$, and

$$x=\int_0^\infty S\,ds=\frac23c_0^{-2/3}\int_0^\infty y^{-1/3}e^{-y}dy=\frac23\Gamma\!\left(\tfrac23\right)c_0^{-2/3}.$$

Then $\frac23\Gamma(\frac23)=\Gamma(\frac53)$ gives (15). $\square$

### Where the electron lands

An overshoot leaves some energy after emission, so the electron no longer lands at rest.

**Proposition 7.** With polar emission and no other scattering, to first order in $x$,

$$\bar v=\frac{v_0}{2}(1+x). \tag{17}$$

If the emission rate were the same but the landing direction isotropic, the result would be $(v_0/2)(1-x/3)$.

With immediate emission in a parabolic band, the mean velocity is $v_0/2$ whatever the force, and the polar emission rate gives the mean overshoot $x$ above threshold. It remains to prove Proposition 7, to treat elastic scattering, and to test the law on a GaN-like channel and against its other limits.
